\section*{Why cation order in spinel weakens symmetry filtering between iron electrodes}

\section{Filtering loss in ordered spinel barriers}

An iron electrode grown on (001) MgO or on (001) MgAl$_2$O$_4$ meets nearly the same square oxygen net. In both oxides the slowest evanescent state at zero transverse wavevector has $\Delta_1$ symmetry, meaning that it is unchanged by the operations of the square. Majority iron has a $\Delta_1$ band at the Fermi level there and minority iron has none. Both barriers should therefore block the minority spin, yet ordered spinel filters less well.

The difference lies in the cations. They double the in-plane period, so that minority states from the edge of the iron zone are folded onto zero transverse wavevector. Folding alone only renames states. The filter leaks if, in addition, the barrier potential has Fourier components at the new reciprocal vectors and minority iron has states at the Fermi level at those vectors that couple to the barrier state. The slow barrier state then carries some zone-edge character, through which minority electrons enter.

\subsection{Where the doubled period comes from}

Measure positions in the cubic spinel cell in eighths of its edge $a_s$. Ideal oxygen sites have odd coordinates whose sum is 1 modulo 4. The shifts $(2,2,0)$ and $(2,-2,0)$ change that sum by 4 and 0, so they map the oxygen lattice onto itself. Their length, $a_s/(2\sqrt2)$, matches the iron period $a$. The tetrahedral cation at $(0,0,0)$, however, would move to $(2,2,0)$, where there is no such cation. The full crystal repeats only after $(4,4,0)$ and $(4,-4,0)$, which gives a cell of four times the area. MgO has no second cation to order, and its in-plane period matches that of iron directly.

With $x,y$ along the iron net and wavevectors in units of $1/a$, the points
\begin{equation}
X=(\pi,0),\qquad Y=(0,\pi),\qquad M=(\pi,\pi)
\end{equation}
become equivalent to $\Gamma=(0,0)$.

\subsection{A barrier that mixes them}

Take one symmetric orbital per site of a square net, $N$ identical layers, hopping $-t$ between layers and $-t_\parallel$ within them. The Fermi energy is zero. Without cation order a layer state of wavevector $\mathbf k$ has energy $h=\varepsilon_b-2t_\parallel(\cos k_x+\cos k_y)$, hence
\begin{equation}
h_X=h_Y=h_\Gamma+4t_\parallel,\qquad h_M=h_\Gamma+8t_\parallel .
\end{equation}
A solution $e^{\pm\kappa n}$ in layer index $n$ obeys $-h+t(e^{\kappa}+e^{-\kappa})=0$, so
\begin{equation}
2t\cosh\kappa=h .
\label{eq:kappa}
\end{equation}
The zone-edge states lie higher and decay faster.

Represent the cation order by $V=w(\cos\pi x+\cos\pi y)$. On integer sites $\cos\pi x=e^{i\pi x}$, so this factor shifts a wavevector by $X$. Therefore
\begin{align}
V|\Gamma\rangle&=w(|X\rangle+|Y\rangle)=\sqrt2\,w|S\rangle,\\
V(|X\rangle-|Y\rangle)&=w(|\Gamma\rangle+|M\rangle)-w(|M\rangle+|\Gamma\rangle)=0,
\end{align}
with $|S\rangle=(|X\rangle+|Y\rangle)/\sqrt2$. Only the sum has $\Delta_1$ symmetry for this pattern. To first order in $w$ the slowest mode is
\begin{equation}
|u_1\rangle=|\Gamma\rangle-\eta|S\rangle,\qquad
\eta=\frac{\sqrt2\,w}{h_S-h_\Gamma}=\frac{\sqrt2\,w}{4t_\parallel}.
\end{equation}

\subsection{Transmission through a thick barrier}

Each electrode adds a self-energy $\Sigma_j$ to channel $j$ of the barrier layer it touches. Write $s_j=\Sigma_j/t$ and $\gamma_j=-2\,\mathrm{Im}\,\Sigma_j$. The rate $\gamma_j$ vanishes when the electrode has no state at the Fermi level in that channel. The transmission is $T=\sum_{ij}\gamma^L_i|G_{ij}(1,N)|^2\gamma^R_j$, where $G$ is the retarded Green function between the end layers.

Let $\psi^L(n)$ be the solution of the barrier equations with the left boundary condition in which only the slowest mode grows into the barrier, normalized to grow as $e^{\kappa n}$. Define $\psi^R$ likewise from the other side, growing as $e^{\kappa(N+1-n)}$. Deep inside a thick barrier only the slowest mode matters. There $G(n,m)=g\,e^{-\kappa|n-m|}$, and the equation at $n=m$ fixes $g$:
\begin{equation}
-2t\cosh\kappa\,g+2te^{-\kappa}g=1
\;\Rightarrow\; g=-\frac{1}{2t\sinh\kappa}.
\end{equation}
For $n<m$ the product of the two growing waves is $e^{\kappa(N+1)}e^{-\kappa(m-n)}$. Matching it to $G$ and continuing to the end layers gives
\begin{equation}
G_{ij}(1,N)=-\frac{e^{-\kappa(N+1)}}{2t\sinh\kappa}\,\psi^L_i(1)\psi^R_j(N).
\end{equation}
Hence
\begin{equation}
T=4A_LA_Re^{-2\kappa(N+1)},\qquad
A=\frac{\sum_j\gamma_j|\psi_j|^2}{4t\sinh\kappa},
\label{eq:T}
\end{equation}
with $\psi_j$ taken at the layer touching the electrode. The interface factor $A$ measures how well an electrode feeds the slow mode.

For identical electrodes, parallel alignment gives $A_\uparrow^2+A_\downarrow^2$ and antiparallel alignment gives $2A_\uparrow A_\downarrow$, with a common prefactor. The magnetoresistance ratio, $\mathrm{TMR}=(G_P-G_{AP})/G_{AP}$, is at zero transverse wavevector
\begin{equation}
\mathrm{TMR}_\Gamma=\frac{(A_\uparrow-A_\downarrow)^2}{2A_\uparrow A_\downarrow}.
\label{eq:tmr}
\end{equation}
It no longer depends on thickness. At $w=0$ the minority spin can cross at this folded point only in zone-edge channels, which decay at $\kappa_X$ or faster, and the ratio grows exponentially with thickness.

\subsection{How the minority spin gets in}

Let $p=e^{\kappa_\Gamma}$ and $P=e^{\kappa_X}$. At zeroth order in $w$ the wave near the left electrode is $\psi_\Gamma(n)=p^n+rp^{-n}$. The electrode replaces the missing layer 0, which requires $t\psi_\Gamma(0)+\Sigma_\Gamma\psi_\Gamma(1)=0$. Thus
\begin{equation}
1+r+s_\Gamma(p+r/p)=0\;\Rightarrow\;
\frac rp=-\frac{1+s_\Gamma p}{p+s_\Gamma}.
\end{equation}
The order potential turns this wave into a source for $S$. The $S$ Green function from layer $n$ to layer 1 decays as $P^{-(n-1)}$. Its value at layer 1 follows from $-t(P+P^{-1}+s_X)g_S+tP^{-1}g_S=1$, that is, $g_S=-1/[t(P+s_X)]$. Summing the sources,
\begin{equation}
\psi_S(1)=-\frac{\sqrt2\,w}{t(P+s_X)}F,\qquad
F=\sum_{n\ge1}f_n,
\end{equation}
\begin{equation}
f_n=P^{-(n-1)}\psi_\Gamma(n)
=p\Big(\frac pP\Big)^{n-1}+\frac rp\Big(\frac1{pP}\Big)^{n-1}.
\label{eq:fn}
\end{equation}
The geometric series give
\begin{align}
F&=P\left[\frac p{P-p}-\frac{1+s_\Gamma p}{(p+s_\Gamma)(P-1/p)}\right]\nonumber\\
&=\frac{P(p^2-1)(P+s_\Gamma)}{(p+s_\Gamma)(P-p)(P-1/p)} .
\end{align}
By (\ref{eq:kappa}), $(P-p)(P-1/p)=P(2\cosh\kappa_X-2\cosh\kappa_\Gamma)=P(h_S-h_\Gamma)/t$. Therefore
\begin{equation}
\psi_S(1)=-\eta\,(p^2-1)\frac{P+s_\Gamma}{(p+s_\Gamma)(P+s_X)} .
\end{equation}
For minority iron $\gamma_\Gamma=0$, and the amplitude on $M$ is of second order. Inserting $\psi_S$ in (\ref{eq:T}), with $p^2-1=2p\sinh\kappa_\Gamma$, yields
\begin{equation}
A_\downarrow\simeq\frac{\gamma_X}{t}\,p^2\sinh\kappa_\Gamma\;\eta^2
\left|\frac{P+s_\Gamma}{(p+s_\Gamma)(P+s_X)}\right|^2 .
\label{eq:Adn}
\end{equation}
The leak is quadratic in the order potential and disappears at this order if minority iron has no state at $X$ or $Y$.

\subsection{Size of the effect}

The example uses round parameters in the rough range of an iron/oxide junction: $a=2.9$~\AA, layer spacing 2.0~\AA, $t=2.0$~eV and $t_\parallel=1.0$~eV. The lowest barrier state is held 1.0~eV above the Fermi level for every uniform $w$, so a change of barrier height does not enter the comparison. The value $w=0.8$~eV is a choice, not a computed spinel potential.

Each electrode channel is a chain with hopping $t_e=1.0$~eV. If its band centre lies at $c$, its end-site Green function satisfies $g=1/(-c-t_e^2g)$. It is complex, and the channel open, when $|c|<2$~eV. The symmetric band has $c=\mp1.1+0.8(\cos k_x+\cos k_y)$~eV, with the upper sign for majority spin. The minority centre is 2.7~eV at $\Gamma$ (closed) and 1.1~eV at $X$ (open); the majority centre at $\Gamma$ is 0.5~eV (open). The sign of the in-plane term is chosen to open the minority channel at $X$. With the opposite sign and the same centre at $\Gamma$ that channel would be closed, so the example shows how the leak works, not that iron must have it. The contact hopping is 1.0~eV, so $\Sigma=g\times(1\,\mathrm{eV})^2$.

Equation (\ref{eq:kappa}) gives $\cosh\kappa_\Gamma=5/4$ and $\cosh\kappa_X=9/4$, so $p=2.00$ and $P=4.27$. The decay constants are 0.347 and 0.725~\AA$^{-1}$. For minority spin the quadratic for $g$ gives $s_\Gamma=-0.22$, $s_X=-0.28-0.42i$ and $\gamma_X/t=0.835$. With $\eta^2=2(0.8)^2/4^2=0.080$, (\ref{eq:Adn}) becomes
\begin{equation}
A_\downarrow\simeq0.835\times4\times0.75\times0.080\times0.321=0.064 .
\end{equation}
Solving the four-channel boundary problem numerically, without expanding in $w$, gives $A_\downarrow=0.056$ and $A_\uparrow=0.749$. The first-order estimate is thus 14\% above the full value. Equation (\ref{eq:tmr}) then gives $(0.693)^2/(2\times0.749\times0.056)$, or 568\% with unrounded factors.

A junction collects all transverse wavevectors. The electrodes therefore also contain a $\Delta_5$ pair of orbitals, which transform like $xz$ and $yz$, with band centres at $\mp1.1$~eV. Their coupling to the barrier orbital is $2iv\sin k_x$ and $2iv\sin k_y$, with $v=0.2$~eV. It vanishes at $\Gamma$ but leaks nearby, as $k^2$ in the transmission between a majority and a minority electrode. The conductance per area is $(e^2/h)\int T\,d^2k/(2\pi a)^2$ over the folded zone, with $T$ summed over the four channels. Layer-by-layer Green functions on a wavevector mesh give, for eight layers:

\begin{center}
\begin{tabular}{lcccc}
$w$ (eV) & 0 & 0.2 & 0.4 & 0.8\\
TMR (\%) & 1145 & 971 & 661 & 276
\end{tabular}
\end{center}

Between the first and last columns the parallel conductance rises by 5.5\%, while the antiparallel conductance rises 3.5 times. Filtering deteriorates because the high-resistance state leaks. The parallel resistance-area product stays near $12~\mathrm{k\Omega\,\mu m^2}$, while the antiparallel one falls from 157 to $45~\mathrm{k\Omega\,\mu m^2}$.

The cause can be isolated by keeping $w=0.8$~eV but setting to zero the imaginary part of the minority symmetric-band self-energy in the three folded channels. The antiparallel conductance falls to 35\% of its full value and TMR returns to 960\%. The remaining gap to 1145\% shows that the modulation has other, smaller effects, which this calculation does not separate.

Thickness gives a second signature. From 6 to 12 layers, TMR rises from 679\% to 1985\% without modulation, but only from 208\% to 362\% with it. A thicker barrier concentrates the current near $\Gamma$, where the $\Delta_5$ leak vanishes and the folded leak does not. The ordered value therefore tends towards the 568\% found above, but slowly: it is 458\% at 24 layers and 511\% at 48, far beyond device thicknesses.

\subsection{A screw-stacked pattern weakens the leak}

The uniform pattern overstates the coherence between layers. In spinel the octahedral cations form rows that run along one iron axis in one layer and along the other axis in the next; two layers further on, the rows are displaced by half their spacing. On the net of octahedral interstices, filled and empty rows alternate. A model potential with this sequence is $\sqrt2\,w$ times $\cos\pi x$, $\cos\pi y$, $-\cos\pi x$, $-\cos\pi y$ in successive layers. It has the same mean square as the uniform pattern.

Equation (\ref{eq:fn}) shows the consequence to first order. For minority spin $f_n=2(0.469)^{n-1}-0.313(0.117)^{n-1}$, or 1.69, 0.90, 0.44, 0.21 and so on. The uniform pattern adds these to $F=3.41$. The screw pattern feeds $X$ with $f_1-f_3+f_5-\dots=1.33$ and $Y$ with $f_2-f_4+\dots=0.73$. Since $X$ and $Y$ have equal $\gamma$, $A_\downarrow$ is multiplied by
\begin{equation}
\frac{1.33^2+0.73^2}{3.41^2}=0.20 .
\end{equation}
The whole-zone calculation for eight such layers, with the mean site energy of the uniform ordered barrier, gives 778\%. This is about a third below the unmodulated TMR, a far smaller loss than the uniform pattern suggests. The loss grows with thickness: at 12 layers the screw-stacked value is 1140\%, which is 43\% below the unmodulated one. The slowest wave decays somewhat faster here than in the uniform barrier. Lowering the mean site energy until the two decay constants agree raises TMR only to about 800\%, so barrier height accounts for little of the remaining gap. Each interface now faces a stripe with less than square symmetry, so in this model $X$ and $Y$ enter separately; the mechanism does not need the full square.

This pattern is still not the spinel potential. The model stacks its nets directly on top of each other, whereas successive oxygen nets are shifted by half a diagonal, and the cation rows lie midway between oxygen rows. All oxygen sites of bulk spinel are equivalent, so they carry no site modulation. The mirror through a cation row makes the oxygen wave that alternates across the rows odd, so for a symmetric orbital that wave cannot mix with the $\Delta_1$ state at $\Gamma$; a terminal oxygen layer is modulated only along the rows. If the same screw sequence is applied instead as an alternation of the in-plane hopping by $\pm0.4$~eV, the leak at $\Gamma$ vanishes and the eight-layer TMR is 1086\%. The size of the leak in a real junction therefore depends on the interface registry and on the orbitals involved, which a one-orbital model does not resolve.

\subsection{Comparison with devices}

The thickness of 1.8~nm between electrode planes and the effective barrier of 1~eV are ordinary for such junctions. The TMR values are not. At room temperature, many epitaxial iron junctions with MgO show very roughly 200\%, and the best reported ones exceed 400\%; with ordered spinel the ratio is roughly 100\%. The model has the right ordering but should not be used to predict either number. Replacing the uniform pattern by the screw stacking moves 276\% to 778\%. The assumed $\Delta_5$ coupling has an effect of similar size: halving or doubling $v$ moves the unmodulated 1145\% to about 4400\% or 220\%, and the screw-stacked 778\% to about 1800\% or 180\%. The electrode band matters too. Reversing the sign of its in-plane term, with the centres at $\Gamma$ kept, gives 1279\% without modulation and 1205\% with screw stacking, so the ordering survives but most of the loss disappears. Magnon scattering, interface defects and relaxed interface bonding are absent and have not been sized.

Some other omissions can be estimated. Averaging over the Fermi distribution at 300~K changes the two TMR values, 1145\% and 276\%, by about 1\% of themselves. A 0.2~V bias lowers them by roughly 2 to 3\% when the transmission is integrated over the bias window. That bias corresponds to 1.1~MV/cm, well below the roughly 10~MV/cm at which good thin oxides break down. Including the valence band through a two-band decay law with a rough 8~eV gap multiplies $\kappa_\Gamma$ by $\sqrt{1-1/8}=0.94$. Over 18~\AA\ this lowers resistance by about a factor of two; its effect on TMR has not been computed. Spin-orbit mixing, estimated as $(0.05/2.2)^2\approx5\times10^{-4}$ from a rough coupling and the 2.2~eV exchange splitting, is small beside $A_\downarrow/A_\uparrow=0.075$.

\subsection{What to do about it}

\emph{Remove the order.} If the cations spread at random over all equivalent interstices of the oxygen lattice, including those that the ordered crystal leaves empty, the average potential recovers the short period and the coherent leak vanishes. Exchanging the two species among the occupied sites alone is not enough, because the empty sites still have the doubled period. The random part still scatters electrons between wavevectors. Disorder helps when that scattering costs less than the folding did, a balance this model does not settle.

\emph{Keep the order away from the iron.} The terms $f_n$ fall quickly, so the layers next to the electrodes matter most. Suppose the first layer at each electrode is replaced by an unmodulated one with the same decay constants. Removing $f_1$ leaves $F=1.72$ and reduces $A_\downarrow$ by the factor $(1.72/3.41)^2$, to about a quarter of its value. Replacing two layers leaves 0.06. These are first-order results at $\Gamma$ for the uniform pattern. In the whole-zone calculation for eight layers in total, one such layer at each electrode raises TMR from 276\% to 609\% for the uniform pattern, but only from 778\% to 953\% for the screw stacking. The gain requires a coherent interlayer that introduces no new defects, and its size rests on the model's assumption of a site modulation in the layer that touches the iron.

\emph{Change the electrode.} Equation (\ref{eq:Adn}) contains $\gamma_X$. An alloy that moves minority zone-edge states away from the Fermi level closes the leading leak, provided that it keeps the majority $\Delta_1$ band and brings no minority $\Delta_1$ band to the Fermi level.

\emph{Do not rely on thickness.} In the uniform ordered barrier each added layer raises the resistance at $\Gamma$ by a factor $p^2=4$, while the TMR approaches a ceiling. A TMR that levels off with thickness is consistent with folding but does not prove it, since defects can also limit the ratio. Comparing ordered and disordered barriers at equal thickness and interface quality is more telling.
